**Planar and spherical completion times for diffusion-limited conversion**

For a sphere of radius $R$ with equal product and reactant volumes, the planar Jander time $R^2/(2K)$ is three times the spherical time $R^2/(6K)$. Here $K=DC/n$, where $D$ is the diffusivity, $C$ the surface concentration and $n$ the amount consumed per unit core volume. The program solves steady radial diffusion on a grid, integrates the front balance, and asserts agreement with the derived inflow, conversion law and completion time. The planar time comes separately from the Neumann similarity solution at very small $C/n$, and the printed numerical factor is 3.0000. Further assertions cover a finite front reaction in the sphere and the spherical completion time for unequal volumes. The first-order storage correction is tested with a transient moving-front calculation down to a front radius of $0.1R$; its value at completion follows from the derived formula. For the chosen SnO example, the output gives 4.167 h for the spherical law and 12.500 h for Jander's law, followed by estimates of the neglected effects.

## Check in Python

```python
"""
Diffusion-limited conversion of a sphere, product volume = reactant volume.
Result under test: the planar (Jander) completion time R^2/(2K) is three times
the spherical completion time R^2/(6K), for the same K and steady diffusion.

R = initial radius, s = front radius / R, alpha = 1 - s^3 = converted fraction
D = diffusivity, C = surface concentration of the mobile species
n = amount of it consumed per unit core volume, K = D C / n
tau = K t / R^2 = dimensionless time
Z = product volume / reactant volume, epsilon = C / n
beta = k_l R / K, where k_l = linear rate constant of the front reaction
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf


def grid_inflow(s, Z=1.0, beta=None, cells=1000):
    """Inflow / (4 pi D C R) from a finite-volume solution of the shell."""
    outer = (Z + (1 - Z) * s**3) ** (1 / 3)
    r = np.geomspace(s, outer, cells + 1)
    g = (0.5 * (r[1:] + r[:-1])) ** 2 / np.diff(r)
    bands = np.zeros((3, cells))
    bands[0, 1:] = -g[:-1]
    bands[1] = g
    bands[1, 1:] += g[:-1]
    bands[2, :-1] = -g[:-1]
    if beta is None:            # instantaneous reaction: c = 0 at the front
        bands[1, 0] = 1.0
        bands[0, 1] = 0.0
    else:                       # finite first-order reaction at the front
        bands[1, 0] += beta * s**2
    rhs = np.zeros(cells)
    rhs[-1] = g[-1]
    c = solve_banded((1, 1), bands, rhs)
    return g[-1] * (1 - c[-1])


nodes, weights = np.polynomial.legendre.leggauss(24)


def grid_time(s_end, Z=1.0, beta=None):
    """tau to reach s_end, from the front balance and the grid inflow."""
    s = s_end + (1 - s_end) * (nodes + 1) / 2
    slowness = np.array([x**2 / grid_inflow(x, Z, beta) for x in s])
    return (1 - s_end) / 2 * np.dot(weights, slowness)


def neumann_planar_time(epsilon):
    """tau for planar thickness R, including storage in the layer."""
    def balance(lam):
        return np.sqrt(np.pi) * lam * np.exp(lam**2) * erf(lam) - epsilon
    lam = brentq(balance, 1e-8, 2.0, xtol=1e-15, rtol=1e-13)
    return epsilon / (4 * lam**2)


def transient_sphere_time(epsilon, s_end, s_start=0.99, cells=50):
    """tau to reach s_end from the time-dependent moving-front problem."""
    z = np.linspace(0, 1, cells + 1)
    dz = z[1]

    def rhs(tau, state):
        s = state[-1]
        L = 1 - s
        u = np.concatenate(([0.0], state[:-1], [1.0]))   # u = r c
        slope = (4 * u[1] - u[2]) / (2 * dz)
        speed = -slope / (L * s)
        second = (u[2:] - 2 * u[1:-1] + u[:-2]) / dz**2
        first = (u[2:] - u[:-2]) / (2 * dz)
        du = second / (epsilon * L**2) + first * speed * (1 - z[1:-1]) / L
        return np.append(du, speed)

    def reached(tau, state):
        return state[-1] - s_end
    reached.terminal = True
    start = sphere_time(s_start)
    run = solve_ivp(rhs, (start, 0.4), np.append(z[1:-1], s_start),
                    method="BDF", rtol=1e-8, atol=1e-10, events=reached)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


# Derived formulas
def sphere_time(s):
    return (1 - s) ** 2 * (1 + 2 * s) / 6


def jander_time(s):
    return (1 - s) ** 2 / 2


def sphere_time_Z(Z):
    return (Z - Z ** (2 / 3)) / (2 * (Z - 1))


def factor_Z(Z):
    return Z / 2 / sphere_time_Z(Z)


# Shell inflow, conversion law and completion time
for s in (0.05, 0.3, 0.8):
    assert abs(grid_inflow(s) * (1 - s) / s - 1) < 1e-4
for alpha in (0.1, 0.5, 0.9, 0.99):
    s = (1 - alpha) ** (1 / 3)
    numeric = grid_time(s)
    law = 1 - 2 * alpha / 3 - (1 - alpha) ** (2 / 3)
    assert abs(2 * numeric / law - 1) < 1e-4
    assert abs(jander_time(s) / numeric / (3 / (1 + 2 * s)) - 1) < 1e-4
tau_grid = grid_time(0.0)
tau_planar = neumann_planar_time(1e-6)
factor_grid = tau_planar / tau_grid
assert abs(tau_grid - 1 / 6) < 2e-5
assert abs(tau_planar - 1 / 2) < 1e-5
assert abs(factor_grid - 3) < 3e-4

# Common thin-shell limit, also when the volume changes
for Z in (1.0, 1.04, 2.0):
    thin = 0.999
    assert abs(grid_time(thin, Z) / (Z * (1 - thin) ** 2 / 2) - 1) < 3e-3
for Z in (0.8, 1.04, 2.0):
    assert abs(grid_time(0.0, Z) / sphere_time_Z(Z) - 1) < 1e-4

# Finite front reaction adds 1/beta to the spherical time
for beta in (3.0, 100.0):
    assert abs(grid_time(0.0, beta=beta) - 1 / 6 - 1 / beta) < 1e-4

# Storage in the shell: first-order corrections against transient solutions
for epsilon in (0.005, 0.01):
    s_end = 0.1
    extra = transient_sphere_time(epsilon, s_end) - sphere_time(s_end)
    predicted = epsilon * (1 - s_end) ** 2 / 6
    # five percent allows for the omitted second order in epsilon
    assert abs(extra / predicted - 1) < 0.05
    planar_extra = 2 * neumann_planar_time(epsilon) - 1
    assert abs(planar_extra / (epsilon / 3) - 1) < 0.02

# Worked example: chosen parameters, rough densities
R = 500.0                      # nm
K = 1.0e4                      # nm^2/h
T = 800.0                      # K
k_l = 2000.0                   # nm/h
storage = 0.01
activation = 1.5               # eV
mass_Sn, mass_O = 118.71, 15.999
rho_SnO, rho_SnO2, rho_Sn = 6.5, 7.0, 6.8   # g/cm^3, rough
V_SnO = (mass_Sn + mass_O) / rho_SnO
V_SnO2 = (mass_Sn + 2 * mass_O) / rho_SnO2
V_Sn = mass_Sn / rho_Sn
Z_SnO = V_SnO2 / V_SnO
V_split = (V_Sn + V_SnO2) / 2
Z_split = V_SnO2 / V_split
unit_time = R**2 / K
t_sphere = unit_time * sphere_time(0.0)
t_jander = unit_time * jander_time(0.0)
t_reaction = R / k_l
factor_reaction = (t_jander + t_reaction) / (t_sphere + t_reaction)
factor_storage = neumann_planar_time(storage) / ((1 + storage) / 6)
jander_alpha = 1 - (1 - np.sqrt(2 * K * t_sphere) / R) ** 3
kB_eV = Boltzmann / elementary_charge
rate_gain = np.exp(activation / kB_eV * (1 / T - 1 / (T + 10)))

print(f"Grid: spherical completion K t/R^2 = {tau_grid:.5f}")
print(f"Neumann: planar completion K t/R^2 = {tau_planar:.5f}")
print(f"Numerical planar/spherical factor = {factor_grid:.4f}")
print(f"Radius R = {R:.0f} nm")
print(f"Growth constant K = {K:.0f} nm^2/h")
print(f"Planar parabolic constant 2K = {2*K:.0f} nm^2/h")
print(f"Temperature = {T:.0f} K")
print(f"R^2/K = {unit_time:.2f} h")
print(f"Spherical completion time = {t_sphere:.3f} h")
print(f"Spherical completion time = {t_sphere*60:.0f} min")
print(f"Jander completion time = {t_jander:.3f} h")
print(f"Jander completion time = {t_jander*60:.0f} min")
print(f"Completion-time factor = {t_jander/t_sphere:.3f}")
print(f"Jander conversion at true completion = {100*jander_alpha:.1f} %")
print("alpha | front radius nm | sphere h | Jander h | factor")
for alpha in (0.1, 0.5, 0.9, 0.99):
    s = (1 - alpha) ** (1 / 3)
    a, b = unit_time * sphere_time(s), unit_time * jander_time(s)
    print(f"{alpha:.2f} | {R*s:.1f} | {a:.4f} | {b:.4f} | {b/a:.3f}")
print(f"Rough density SnO = {rho_SnO:.1f} g/cm^3")
print(f"Rough density SnO2 = {rho_SnO2:.1f} g/cm^3")
print(f"Rough density liquid Sn = {rho_Sn:.1f} g/cm^3")
print(f"Molar volume SnO = {V_SnO:.1f} cm^3/mol")
print(f"Molar volume SnO2 = {V_SnO2:.1f} cm^3/mol")
print(f"Volume ratio SnO2/SnO = {Z_SnO:.2f}")
print(f"Factor with this volume ratio = {factor_Z(Z_SnO):.2f}")
print(f"Split core (Sn+SnO2)/2 volume = {V_split:.1f} cm^3/mol Sn")
print(f"Volume ratio SnO2/split core = {Z_split:.2f}")
print(f"Factor with split core = {factor_Z(Z_split):.2f}")
print(f"Chosen front rate constant k_l = {k_l:.0f} nm/h")
print(f"Added front-reaction time = {t_reaction:.2f} h")
print(f"Factor with front reaction = {factor_reaction:.2f}")
print(f"Chosen storage fraction C/n = {storage:.2f}")
print(f"Spherical time increase by storage = {100*storage:.1f} %")
print(f"Factor with storage = {factor_storage:.2f}")
print(f"Time ratio for 20 % larger radius = {1.2**2:.2f}")
print(f"Chosen activation energy = {activation:.1f} eV")
print(f"Rate ratio for a 10 K higher temperature = {rate_gain:.2f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Grid: spherical completion K t/R^2 = 0.16667
Neumann: planar completion K t/R^2 = 0.50000
Numerical planar/spherical factor = 3.0000
Radius R = 500 nm
Growth constant K = 10000 nm^2/h
Planar parabolic constant 2K = 20000 nm^2/h
Temperature = 800 K
R^2/K = 25.00 h
Spherical completion time = 4.167 h
Spherical completion time = 250 min
Jander completion time = 12.500 h
Jander completion time = 750 min
Completion-time factor = 3.000
Jander conversion at true completion = 92.5 %
alpha | front radius nm | sphere h | Jander h | factor
0.10 | 482.7 | 0.0145 | 0.0149 | 1.024
0.50 | 396.9 | 0.4588 | 0.5320 | 1.159
0.90 | 232.1 | 2.3070 | 3.5891 | 1.556
0.99 | 107.7 | 3.6698 | 7.6941 | 2.097
Rough density SnO = 6.5 g/cm^3
Rough density SnO2 = 7.0 g/cm^3
Rough density liquid Sn = 6.8 g/cm^3
Molar volume SnO = 20.7 cm^3/mol
Molar volume SnO2 = 21.5 cm^3/mol
Volume ratio SnO2/SnO = 1.04
Factor with this volume ratio = 3.08
Split core (Sn+SnO2)/2 volume = 19.5 cm^3/mol Sn
Volume ratio SnO2/split core = 1.10
Factor with split core = 3.21
Chosen front rate constant k_l = 2000 nm/h
Added front-reaction time = 0.25 h
Factor with front reaction = 2.89
Chosen storage fraction C/n = 0.01
Spherical time increase by storage = 1.0 %
Factor with storage = 2.98
Time ratio for 20 % larger radius = 1.44
Chosen activation energy = 1.5 eV
Rate ratio for a 10 K higher temperature = 1.31
ALL CHECKS PASSED
```
